# Induced Charge from Trapped Electrons and Immobile Holes in an Irradiated Oxide

A short pulse of ionizing radiation creates electron-hole pairs throughout an oxide of thickness $L$. Some pairs recombine at once. The others leave a uniform density $n_0$ of electrons and an equal density of holes. The electrons drift to the anode or are trapped on the way, while the holes have not yet moved. The problem is to find the charge that flows in the external circuit.

**Conventions and assumptions.** The cathode is at $x=0$ and the anode at $x=L$. Both are treated as perfect conductors, much wider than $L$ and held at constant potentials, with the anode higher by $V$. The elementary charge is $q>0$, so an electron carries $-q$ and drifts towards $+x$. The field has the uniform magnitude $F=V/L$, and the oxide permittivity is $\varepsilon$. An electron moving a distance $dx$ is captured with probability $dx/\lambda$, where $\lambda$ is constant, and it is not released during the measurement. Diffusion and injection from the contacts are neglected at first. All charges are per electrode area. $Q$ is the positive charge that the supply delivers to the anode because of the pulse, and $Q_0=qn_0L$ is the magnitude of the generated electron charge.

## (a) What charge does one displaced electron drive through the circuit?

*Derive the Shockley-Ramo result for this geometry, with fixed space charge allowed in the oxide.*

**Solution.** Average the potential over the electrode area $A$. The lateral derivatives in Poisson's equation integrate to zero, because the disturbance due to a charge dies out well before the distant edges. The averaged potential $\phi(x)$ therefore obeys

$$\phi''=-\frac{\rho}{\varepsilon},\qquad \phi(L)-\phi(0)=V,$$

where $\rho(x)$ is the averaged charge density. A single electron counts as a sheet of charge $-q/A$.

Define the weighting potential $w$ as the solution without space charge that has $w(0)=0$ and $w(L)=1$. Then $w''=0$ and $w=x/L$. Two integrations by parts (Green's reciprocity) give

$$\int_0^L(w\phi''-\phi w'')\,dx=\big[w\phi'-\phi w'\big]_0^L=\phi'(L)-\frac{V}{L}.$$

The left side equals $-\int_0^L w\rho\,dx/\varepsilon$. By Gauss's law the anode surface charge is $\sigma_a=\varepsilon\phi'(L)$, since the field in the oxide is $-\phi'$ and the outward normal of the anode points towards $-x$. Hence

$$\sigma_a=\frac{\varepsilon V}{L}-\int_0^L\frac{x}{L}\,\rho\,dx.$$

The two surface charges and the oxide charge add up to zero, so

$$\sigma_c=-\frac{\varepsilon V}{L}-\int_0^L\left(1-\frac{x}{L}\right)\rho\,dx.$$

If one electron moves from $x$ to $x+\Delta x$, the total anode charge $A\sigma_a$ changes by $-(-q)\Delta x/L$. The supply has therefore delivered

$$\boxed{\Delta q_{\rm ext}=\frac{q\,\Delta x}{L}}$$

to the anode. Charge flows while the electron moves. Its arrival adds no further pulse, because it then neutralizes the charge $+q$ already induced on the anode.

Fixed charge adds a constant to $\sigma_a$ and leaves $w$ unchanged. It can alter the electron's path by altering the real field, but for a given displacement the induced charge is the same. An immobile hole has $\Delta x=0$ and contributes nothing to $Q$.

## (b) How far does an electron born at $x$ travel on average?

**Solution.** Let $P(s)$ be the probability that an electron is still free after a path $s$. Constant capture probability per length means $dP/ds=-P/\lambda$ with $P(0)=1$, so $P=e^{-s/\lambda}$.

The available path is $d=L-x$. A displacement can be written as a sum of elements $ds$, each counted if the electron reaches it. The mean displacement is therefore the integral of the probability of reaching $s$:

$$m(d)=\int_0^{d}e^{-s/\lambda}\,ds=\lambda\left(1-e^{-d/\lambda}\right).$$

For $d\ll\lambda$ this tends to $d$, since nearly every electron arrives. For $d\gg\lambda$ it tends to $\lambda$, and the anode no longer matters.

## (c) Find $Q/Q_0$ for uniform generation, and its two limits.

**Solution.** The layer between $x$ and $x+dx$ holds $n_0\,dx$ electrons per area. Each drives the mean charge $q\,m(L-x)/L$. With $u=L-x$,

$$Q=\frac{qn_0}{L}\int_0^L\lambda\left(1-e^{-u/\lambda}\right)du
=\frac{qn_0\lambda}{L}\left[L-\lambda\left(1-e^{-L/\lambda}\right)\right].$$

Division by $Q_0=qn_0L$ gives

$$\boxed{\frac{Q}{Q_0}=\frac{\lambda}{L}\left[1-\frac{\lambda}{L}\left(1-e^{-L/\lambda}\right)\right]}$$

**Weak trapping.** Put $y=L/\lambda$, so that $Q/Q_0=(y-1+e^{-y})/y^2$. Inserting $e^{-y}=1-y+y^2/2-y^3/6+\dots$ gives

$$\frac{Q}{Q_0}=\frac12-\frac{L}{6\lambda}+\dots\qquad(\lambda\gg L).$$

Even with no trapping the result is one half. Electrons born uniformly travel $L/2$ on average, and the holes, which could supply the other half by moving to the cathode, stand still.

**Strong trapping.** For $\lambda\ll L$ the exponential is negligible and

$$\frac{Q}{Q_0}\simeq\frac{\lambda}{L}-\frac{\lambda^2}{L^2}.$$

The first term is the displacement $\lambda$ of an electron far from the anode. The second is the loss from those born within a few $\lambda$ of the anode, whose paths are cut short.

## (d) Find the current after an instantaneous pulse, and recover $Q$ from it.

**Solution.** Let all free electrons move at speed $v$, and define $T=L/v$ and $\tau=\lambda/v$. At time $t<T$ the free electrons occupy $vt<x<L$, a length $L-vt$, with density $n_0e^{-t/\tau}$. By (a) each contributes a current $qv/L$. The current density in the circuit is thus

$$J(t)=\frac{qv}{L}\,n_0(L-vt)\,e^{-t/\tau}=qn_0v\left(1-\frac tT\right)e^{-t/\tau},$$

and it vanishes for $t>T$. The linear factor describes collection and the exponential describes trapping. With $s=vt$ and one integration by parts,

$$\int_0^TJ\,dt=qn_0\int_0^L\left(1-\frac sL\right)e^{-s/\lambda}ds
=qn_0\left[\lambda-\frac{\lambda}{L}\int_0^Le^{-s/\lambda}ds\right].$$

The remaining integral is $\lambda(1-e^{-L/\lambda})$, so this is the $Q$ of (c). A radiation pulse of finite length superposes such currents with different starting times. It changes the waveform but not the total charge, as long as the field and the trapping length stay the same.

## (e) What charge remains in the oxide, and how is it related to $Q$?

**Solution.** Electrons trapped at $x$ were born at some $x'<x$, survived the path $x-x'$, and were then captured. Their density is

$$n_t(x)=\int_0^x n_0\,e^{-(x-x')/\lambda}\,\frac{dx'}{\lambda}=n_0\left(1-e^{-x/\lambda}\right).$$

Adding the uniform hole density leaves

$$\rho(x)=qn_0-qn_t(x)=qn_0e^{-x/\lambda}.$$

The oxide is positively charged, most strongly at the cathode, where few electrons pass to replace those that have left. The total is

$$Q_{\rm net}=\int_0^L\rho\,dx=qn_0\lambda\left(1-e^{-L/\lambda}\right).$$

The electron charge collected at the anode has the same magnitude, since the oxide began neutral and those electrons are all that left it.

The centroid follows from $\int_0^L x\,e^{-x/\lambda}dx=\lambda^2-\lambda(L+\lambda)e^{-L/\lambda}$:

$$\bar x=\frac{\lambda-(L+\lambda)e^{-L/\lambda}}{1-e^{-L/\lambda}}
=\lambda-\frac{L}{e^{L/\lambda}-1}.$$

No carrier crosses the cathode surface, so the change of its surface charge is the charge supplied by the circuit, $-Q$. The expression for $\sigma_c$ in (a) then gives

$$Q=\int_0^L\left(1-\frac xL\right)\rho\,dx=Q_{\rm net}\left(1-\frac{\bar x}{L}\right).$$

Inserting $Q_{\rm net}$ and $\bar x$,

$$Q=qn_0\left[\lambda(1-e^{-L/\lambda})-\frac{\lambda^2}{L}+\frac{\lambda(L+\lambda)}{L}e^{-L/\lambda}\right]
=qn_0\left[\lambda-\frac{\lambda^2}{L}(1-e^{-L/\lambda})\right],$$

again the result of (c). At the anode, the surface charge changes by $-Q_{\rm net}\bar x/L$. This change is the supplied charge $Q$ minus the collected electron charge $Q_{\rm net}$, which gives the same relation.

Thus $Q$ is smaller than the collected charge. An electron that reaches the anode from the middle of the oxide is collected whole but drives only $q/2$ through the circuit. Trapped electrons add to $Q$ without being collected, but not enough to make up the difference.

As a numerical check, electrons were moved cell by cell with capture, and Poisson's equation was solved for the charge left. For $\lambda/L=0.1$, $0.5$ and $3$, after extrapolation in cell size, the induced charge, collected charge and centroid agreed with the formulas to $6\times10^{-8}$ in units of $Q_0$ or $L$.

## (f) Evaluate the charges for a trap-rich buried oxide.

*Take $L=400$ nm, $F=0.50$ MV/cm, $\lambda=200$ nm and a dose of 100 rad(SiO$_2$). Use a density of 2.20 g/cm$^3$, a pair creation energy of 17 eV and an escape yield of 0.60.*

**Solution.** The dose is 1 J/kg, or 2200 J/m$^3$. Dividing by the pair energy gives

$$\frac{2200}{17\times1.602\times10^{-19}}\ {\rm m^{-3}}=8.08\times10^{14}\ {\rm cm^{-3}}$$

pairs, of which $n_0=0.60\times8.08\times10^{14}=4.85\times10^{14}$ cm$^{-3}$ escape. Therefore

$$Q_0=(1.602\times10^{-19}\,{\rm C})(4.85\times10^{14}\,{\rm cm^{-3}})(4\times10^{-5}\,{\rm cm})=3.11\ {\rm nC/cm^2}.$$

With $\lambda/L=0.5$ and $e^{-2}=0.1353$,

$$\frac{Q}{Q_0}=0.5\,[1-0.5(1-0.1353)]=0.284,\qquad Q=0.88\ {\rm nC/cm^2},$$

or $5.5\times10^9$ elementary charges per cm$^2$. The collected fraction is $0.5(1-0.1353)=0.432$, so 1.34 nC/cm$^2$ of net positive charge stays behind, with its centroid 137 nm from the cathode. The relation in (e) confirms the numbers: $1.343\,(1-137.4/400)=0.882$ nC/cm$^2$.

With all other inputs fixed, $\lambda=100$, 400 and 4000 nm give $Q/Q_0=0.189$, 0.368 and 0.484. The last value is close to the limit of one half.

To infer $\lambda$ from a measured $Q$, one needs the sensitivity. With $r=\lambda/L$ and $f=Q/Q_0$,

$$\frac{d\ln Q}{d\ln\lambda}=\frac{r-2r^2(1-e^{-1/r})+re^{-1/r}}{f}
=\frac{0.5-0.4323+0.0677}{0.2838}=0.48.$$

To first order, a 10% relative error in $Q/Q_0$, for instance from the escape yield, becomes about 21% in $\lambda$.

## (g) Is the field still uniform while the electrons drift?

**Solution.** At time $t$, no free electrons remain at $x<vt$, and the charge density there has its final value. At $x>vt$, the free density $n_0e^{-t/\tau}$ and the trapped density $n_0(1-e^{-t/\tau})$ add to $n_0$, so the oxide is neutral.

With the electrode potentials fixed, the added field $E_1$ has zero average across the oxide. Because $E_1'=\rho/\varepsilon\ge0$, it rises from a negative value at the cathode to a positive one at the anode, and its largest magnitude is at an end. The two end values are

$$|E_1(0)|=\frac1\varepsilon\int_0^L\left(1-\frac xL\right)\rho\,dx,\qquad |E_1(L)|=\frac1\varepsilon\int_0^L\frac xL\,\rho\,dx.$$

Since $\rho$ does not increase with $x$, the cathode value is the larger. It grows until the drift ends, when

$$\boxed{|E_1|_{\max}=\frac{Q}{\varepsilon}}$$

Here, with relative permittivity 3.9, this is 2.55 kV/cm, or 0.51% of $F$. If $\lambda$ is proportional to the local field, as for constant mobility and trapping time, the sensitivity limits the first-order change of $Q$ to $0.477\times0.51\%=0.24\%$. The field change scales with $n_0$, so at these settings a dose of 10 krad would make it about half of $F$, and the field would be far from uniform by the end of the drift.

## (h) How large are the other neglected effects?

**Solution.** The percentages below are relative to $Q$ unless stated otherwise.

*Hole motion.* For a constant mobility of $10^{-5}$ cm$^2$/Vs, holes drift 0.50 nm in a 10 ns window. They move towards the cathode and add at most $(0.50/400)/0.284=0.44\%$. This is not a bound for a real oxide. Hole transport in SiO$_2$ is dispersive: holes move faster at early times than a mobility measured later suggests, and their contribution can then be much larger. The electrons, at a rough speed of $10^7$ cm/s, cross the oxide in 4 ps. The window can therefore contain all electron motion, provided the radiation pulse also fits inside it. Neglecting the holes further requires that they be trapped close to where they were created, or be slowed enough by cooling.

*Capture by holes and filling of traps.* A capture cross-section $\sigma$ for holes adds $\sigma n_0$ to the capture rate per length $1/\lambda$. For an assumed $\sigma=10^{-13}$ cm$^2$, the ratio is $\sigma n_0\lambda=0.1\%$, and it grows in proportion to $\sigma$. If the electron traps have this same cross-section, their density is $1/(\sigma\lambda)$, and the filled fraction is below the same 0.1%.

*Diffusion.* Let $N(x)$ be the free-electron density integrated over time, and $D$ the diffusion coefficient. Integrating the continuity equation over time gives

$$DN''-vN'-\frac N\tau+n_0=0,\qquad N(0)=N(L)=0.$$

The diffusion current averages to zero across the oxide because $N$ vanishes at both ends, so $Q=(qv/L)\int_0^LN\,dx$. With the Einstein relation, $D/v=k_BT_e/(qF)$, where $T_e$ is the electron temperature. At 300 K this length is 0.52 nm and $Q$ falls by 0.33%. For a deliberately high $k_BT_e=0.5$ eV it is 10 nm and $Q$ falls by 6.0%. These values assume that both contacts absorb electrons. Most of the loss is back-diffusion into the cathode; if the cathode reflected electrons instead, the falls would be 0.13% and 2.3%.

*Silicon contacts.* If the contact charge lies 3 nm deep in silicon on each side, the two layers act like $2\times3\times3.9/11.7=2$ nm of extra oxide in the weighting potential. The charge driven by motion inside the oxide falls by the factor $400/402$, or 0.50%; the printed contact-layer effect is this part alone. A collected electron also moves on through the silicon to the depth of the contact charge, which is equivalent to 1 nm of oxide. This adds $(1/402)(0.432/0.284)=0.38\%$, so the net fall of $Q$ is only 0.12%. This estimate requires accumulated or heavily doped silicon. Accumulation on both sides needs an n-type cathode and a p-type anode; with the same doping type on both sides, one contact is depleted or inverted. If a contact is depleted and its inversion charge cannot follow within the measuring window, the depletion layer must be included in the weighting potential. A layer of 100 nm counts as 33 nm of oxide and lowers the charge driven by motion inside the oxide by about 8%. At the cathode this is the net effect. At the anode the collected electrons also cross the layer, so that $Q/Q_0=0.432\,(433-137)/433=0.295$, a net rise of 4%. Lighter doping gives a much larger effect: bulk p-type silicon at the cathode with $10^{16}$ or $10^{15}$ acceptors per cm$^3$ is depleted to about 0.33 or 1.0 µm at this field, which lowers $Q$ by about 22% or 46%. The radiation also creates pairs in the depleted silicon. With 3.6 eV per pair and 2.33 g/cm$^3$, a dose of 1 J/kg in silicon gives $4.0\times10^{15}$ pairs per cm$^3$. If all pairs born in the 100 nm layer are separated across it, they drive $6.5\times33/433=0.50$ nC/cm$^2$, more than half of $Q$. This is not an upper limit. If thick neutral silicon lies behind the layer and recombination is slow, minority carriers diffuse in from a depth $2\sqrt{D_{\rm Si}t/\pi}$, which is 3 to 5 µm in 10 ns for $D_{\rm Si}=8$ to 20 cm$^2$/s. Their charge is then limited only by the collapse of the band bending, about 0.8 V times the oxide capacitance, or 7 nC/cm$^2$, several times $Q$. The formula for $Q$ therefore cannot be applied to such a structure without accounting for this charge.

*Tunnelling.* For a 3.1 eV barrier and a mass of 0.4 electron masses, an electron from the cathode must tunnel 62 nm. The semiclassical transmission is about $10^{-205}$. This excludes direct injection through a defect-free barrier, but says nothing about tunnelling through traps.

**The real case.** Buried oxides made by oxygen implantation can be a few hundred nanometres thick and contain many electron traps, which is why a finite $\lambda$ is of interest there. The value of 200 nm is a model choice, and the yield, speed and mobility are rough. In good thermal gate oxides most electrons are swept out, and the weak-trapping limit is the natural starting point. Real buried oxides need not have a uniform trap density. Lengthening $\lambda$ anywhere can only lengthen the mean paths, so if the local value stays between 100 and 400 nm, $Q/Q_0$ lies between 0.189 and 0.368. If neither contact is depleted and the holes stay nearly in place, this uncertainty is larger than the corrections estimated above. A lightly doped film and substrate of the same type do not meet the first condition, and the silicon contribution can then exceed $Q$. Electrons driven into the oxide from the contacts by the radiation, and trapping at the interfaces, are left out and would have to be assessed for the particular structure.

The numerical output below lists the inputs and results.

## Computed values

```
INPUTS
oxide thickness L = 400 nm
trapping length lam = 200 nm
field F = 0.50 MV/cm
applied voltage F*L = 20.0 V
dose = 100 rad(SiO2)
oxide mass density = 2.20 g/cm3
pair creation energy = 17 eV
escape yield = 0.60
electron drift speed = 1.0e+07 cm/s
relative permittivity: oxide 3.9, silicon 11.7
RESULTS
pairs created = 8.077e+14 cm^-3
escaped electrons n0 = 4.846e+14 cm^-3
generated charge Q0 = 3.106 nC/cm2
exp(-L/lam) = 0.1353
induced fraction Q/Q0 = 0.2838
induced charge Q = 0.882 nC/cm2
Q in elementary charges = 5.502e+09 cm^-2
collected fraction = 0.4323
collected charge = net charge left = 1.343 nC/cm2
net charge left = 8.381e+09 cm^-2
its centroid from cathode = 137.4 nm
electron transit time L/v = 4.00 ps
trapping time lam/v = 2.00 ps
Q/Q0 for lam = 40 nm: 0.0900
Q/Q0 for lam = 100 nm: 0.1886
Q/Q0 for lam = 400 nm: 0.3679
Q/Q0 for lam = 4000 nm: 0.4837
largest scaled error, march and Poisson = 6.2e-08
NEGLECTED EFFECTS
largest field change Q/eps = 2.55 kV/cm
largest field change / F = 0.51 %
sensitivity dlnQ/dlnlam = 0.477
estimated limit of its effect on Q = 0.24 %
window = 10 ns, hole mobility = 1e-05 cm2/Vs
hole drift in window = 0.50 nm
hole drift effect on Q = +0.44 %
capture cross-section = 1e-13 cm2
hole capture / trap capture, n0*sigma*lam = 0.097 %
diffusion length D/v at 300 K = 0.52 nm
diffusion effect on Q at 300 K = -0.33 %
hot electrons, kTe = 0.5 eV: D/v = 10.0 nm
diffusion effect on Q, hot = -6.02 %
silicon charge layer, each contact = 3 nm
contact layer effect on Q = -0.50 %
tunnel barrier = 3.1 eV, mass = 0.4 m_e
tunnel distance = 62 nm
log10 of tunnel transmission = -205
```
